\section*{Residual distortion after field-by-field linear correction}

\textbf{Lecturer.} A bonded and thinned wafer carries a pattern, and a new layer is to be exposed over it one field at a time. We follow a single axis. A feature with nominal coordinate $x$ lies at $x+u(x)$, so the distortion $u$ is positive in the direction of increasing $x$. Over the fields we consider, the premise is
\begin{equation}
u(x)=c\,x^2, \label{eq:u}
\end{equation}
where the constant $c\neq0$ has either sign and the dimension of an inverse length. A field has centre $x_0$ and width $f$ along this axis, and the local coordinate $s=x-x_0$ runs from $-f/2$ to $f/2$. Within the field the exposure displaces the new pattern by $a+bs$, where $a$ is the offset and $b$ the scaling, that is, the fractional change of length.

\textbf{Student.} A straight line cannot cancel a parabola, so something is left over. How do we measure it, and what restricts $a$ and $b$?

\textbf{Lecturer.} We take $a$ and $b$ to be any real numbers, chosen afresh for each field, and we take measurement and exposure to be free of noise. The residual is the position of the old feature minus that of the new one,
\begin{equation}
r(s)=u(x_0+s)-a-bs. \label{eq:r}
\end{equation}
Angle brackets denote the average over the field with uniform weight. Our two measures of error are the root mean square (rms) $\sigma$ and the peak $E$:
\begin{equation}
\sigma^2=\langle r^2\rangle=\frac1f\int_{-f/2}^{f/2}r^2\,ds,
\qquad E=\max_{|s|\le f/2}|r(s)|.
\end{equation}
The least-squares correction minimises $\sigma$, and the minimax correction minimises $E$.

\subsection*{Problem 1. The position of the field}

Show that the attainable residuals do not depend on $x_0$, and find how they scale with $c$ and $f$.

\paragraph{Solution.}
\textbf{Student.} I doubt the claim. The distortion grows as $x^2$ and its slope as $x$, so a field far from the origin should be harder to correct.

\textbf{Lecturer.} Expand the distortion about the field centre: $u=cx_0^2+2cx_0s+cs^2$. The terms that contain $x_0$ are a constant and a multiple of $s$, and the correction can absorb both. Introduce $p$ and $q$ by
\begin{equation}
a=cx_0^2+p,\qquad b=2cx_0+q. \label{eq:ab}
\end{equation}
Then \eqref{eq:r} becomes
\begin{equation}
r(s)=cs^2-p-qs. \label{eq:local}
\end{equation}
As $a$ and $b$ range over all real numbers, so do $p$ and $q$. A distant field needs different settings, but it has the same set of residuals to choose from.

\textbf{Student.} You put the vertex of the parabola at the origin. What if the whole wafer is also shifted and stretched?

\textbf{Lecturer.} Adding $u_0+u_1x$ to \eqref{eq:u} adds $u_0+u_1x_0$ to $a$ and $u_1$ to $b$, and leaves \eqref{eq:local} unchanged. Our results therefore hold for any quadratic distortion, with $c$ equal to half its second derivative. For the scaling, put $s=ft$, $p=\kappa cf^2$ and $q=\lambda cf$:
\begin{equation}
r=cf^2\,(t^2-\kappa-\lambda t),\qquad -\tfrac12\le t\le\tfrac12. \label{eq:scaled}
\end{equation}
The bracket contains neither $c$ nor $f$, so the smallest rms and the smallest peak are each a pure number times $|c|f^2$.

\subsection*{Problem 2. The least-squares correction}

Find the offset and scaling that minimise $\sigma$, and the minimum itself.

\paragraph{Solution.}
\textbf{Student.} I would take the tangent at the field centre, $p=q=0$. It matches both the value and the slope there.

\textbf{Lecturer.} It leaves $r=cs^2$, which never changes sign, so its mean is not zero and a change of offset can lower its rms. To find the best choice we need the moments
\begin{equation}
\langle s\rangle=\langle s^3\rangle=0,\qquad
\langle s^2\rangle=\frac{f^2}{12},\qquad
\langle s^4\rangle=\frac{f^4}{80}.
\end{equation}
Define $g(s)=s^2-f^2/12$ and regroup \eqref{eq:local} as
\begin{equation}
r=c\,g(s)-\Bigl(p-\frac{cf^2}{12}\Bigr)-qs.
\end{equation}
When we square and average, the three cross terms vanish: $\langle g\rangle=0$ by construction, and $\langle s\rangle=\langle sg\rangle=0$ because $s$ and $sg$ are odd. The mean square of $g$ is
\begin{equation}
\langle g^2\rangle=\langle s^4\rangle-\langle s^2\rangle^2
=\frac{f^4}{80}-\frac{f^4}{144}=\frac{f^4}{180}.
\end{equation}
For any offset and scaling, therefore,
\begin{equation}
\sigma^2=\frac{c^2f^4}{180}+\Bigl(p-\frac{cf^2}{12}\Bigr)^2+\frac{q^2f^2}{12}. \label{eq:ms}
\end{equation}

\textbf{Student.} You have taken no derivative. How do you know where the minimum is, or that there is just one?

\textbf{Lecturer.} The first term is fixed, and the other two are squares that vanish together at the single point $p=cf^2/12$, $q=0$. With \eqref{eq:ab}, the least-squares settings are
\begin{equation}
a_{\mathrm{LS}}=cx_0^2+\frac{cf^2}{12},\qquad b_{\mathrm{LS}}=2cx_0,
\end{equation}
and they leave
\begin{equation}
r_{\mathrm{LS}}=c\Bigl(s^2-\frac{f^2}{12}\Bigr),\qquad
\sigma_{\mathrm{LS}}=\frac{|c|f^2}{6\sqrt5}. \label{eq:ls}
\end{equation}
Your tangent has the right slope. Setting $p=q=0$ in \eqref{eq:ms} gives it an rms of $|c|f^2/(4\sqrt5)$, which is $3/2$ times the minimum.

\subsection*{Problem 3. The worst point of the field}

Find the peak error for $q=0$ and arbitrary offset, and evaluate it for the least-squares correction.

\paragraph{Solution.}
\textbf{Student.} We already have $\sigma$. Why not quote $3\sigma$ as the worst case?

\textbf{Lecturer.} The residual is a known function, so we can calculate its largest magnitude. With $q=0$, equation \eqref{eq:scaled} reads $r=cf^2(t^2-\kappa)$. This is linear in $t^2$, which runs from $0$ at the centre to $1/4$ at the edges, so the extremes lie at those places:
\begin{equation}
E=|c|f^2\max\Bigl(|\kappa|,\ \Bigl|\frac14-\kappa\Bigr|\Bigr). \label{eq:peak}
\end{equation}
Least squares has $\kappa=1/12$. Its residual is $-cf^2/12$ at the centre, crosses zero at $s=\pm f/(2\sqrt3)$ and reaches $cf^2/6$ at both edges. Hence
\begin{equation}
E_{\mathrm{LS}}=\frac{|c|f^2}{6}=\sqrt5\,\sigma_{\mathrm{LS}}. \label{eq:lspeak}
\end{equation}
Your $3\sigma$ exceeds the peak by the factor $3/\sqrt5$, and no point of the field reaches it.

\textbf{Student.} Then the edges are twice as far off as the centre. If every point has to meet the same tolerance, I should give up some accuracy at the centre to help the edges.

\textbf{Lecturer.} By \eqref{eq:peak}, raising $\kappa$ from $1/12$ lowers the peak until the two magnitudes are equal, which happens at $\kappa=1/8$.

\subsection*{Problem 4. The minimax correction}

Prove that no offset and scaling give a peak below $|c|f^2/8$. Find the correction that reaches this bound, and its rms.

\paragraph{Solution.}
\textbf{Student.} Balancing the centre against the edges assumed $q=0$. A tilted line might do better, and \eqref{eq:ms} cannot rule that out, because it concerns the rms.

\textbf{Lecturer.} Then we use a combination of residuals from which both $p$ and $q$ cancel. From \eqref{eq:local},
\begin{equation}
r(-f/2)-2r(0)+r(f/2)=\frac{cf^2}{2}. \label{eq:second}
\end{equation}
Each of the three residuals has magnitude at most $E$, so the triangle inequality bounds the magnitude of the left side by $4E$. Thus $E\ge|c|f^2/8$ for every line, tilted or not. By \eqref{eq:peak}, the choice $\kappa=1/8$, $q=0$ attains the bound:
\begin{equation}
a_{\mathrm{MM}}=cx_0^2+\frac{cf^2}{8},\qquad
b_{\mathrm{MM}}=2cx_0,\qquad
E_{\mathrm{MM}}=\frac{|c|f^2}{8}. \label{eq:mm}
\end{equation}

\textbf{Student.} Could a second line tie with it?

\textbf{Lecturer.} Equality in the triangle inequality requires all three residuals to have magnitude $E$, with signs that make the terms of \eqref{eq:second} add. That means $r(\pm f/2)=cf^2/8$ and $r(0)=-cf^2/8$. Since $r(0)=-p$, the offset is fixed, and since $r(f/2)-r(-f/2)=-qf$, the tilt $q$ is zero. The minimax line is unique.

\textbf{Student.} It differs from the least-squares line, so its rms must be larger. By how much?

\textbf{Lecturer.} The two lines have the same scaling, and their offsets differ by $cf^2/8-cf^2/12=cf^2/24$. Equation \eqref{eq:ms} then gives
\begin{equation}
\sigma_{\mathrm{MM}}=|c|f^2\sqrt{\frac1{180}+\frac1{576}}
=\frac{\sqrt{21}}{4}\,\sigma_{\mathrm{LS}}.
\end{equation}
Going from least squares to minimax lowers the peak by one quarter and raises the rms by 14.6\%.

\subsection*{Problem 5. Neighbouring fields}

Adjacent fields of equal width are corrected with $q=0$ and a common $\kappa$. Find the jump of the correction at their boundary, and compare the residual with that of one line fitted to $N$ such fields together.

\paragraph{Solution.}
\textbf{Student.} Each field has its own offset and its own scaling. I expect the new pattern to tear at every boundary.

\textbf{Lecturer.} The shared boundary is $s=f/2$ in the left field and $s=-f/2$ in the right one. In both, the residual there is $cf^2(1/4-\kappa)$, because $r$ is even in $s$ and independent of $x_0$. The distortion is continuous, so the correction $u-r$ is continuous too, and the jump is zero. The slope of the correction does change: the centres are $f$ apart, so the scaling $2cx_0$ steps by $2cf$. The correction is a connected chain of straight segments, and the residual repeats with period $f$.

\textbf{Student.} That depends on the common $\kappa$. Suppose I use least squares in one field and minimax in the next.

\textbf{Lecturer.} Then the edge residuals are $cf^2/6$ and $cf^2/8$, and the new pattern has a jump of magnitude $|c|f^2/24$. As for one line across $N$ fields, it corrects a single interval of width $Nf$. Provided \eqref{eq:u} holds over that whole interval, \eqref{eq:ls} and \eqref{eq:mm} apply with $Nf$ in place of $f$. Correcting field by field therefore lowers both the best rms and the best peak by the factor $N^2$.

\subsection*{Problem 6. A finite number of marks}

The distortion is read at $n\ge2$ equally spaced alignment marks, the outermost two at the field edges, and a line is fitted to these readings by least squares with equal weights. Find the rms and the peak over the whole field.

\paragraph{Solution.}
\textbf{Student.} With two marks the line passes through both readings, so the fit reports zero residual. That seems to beat your minimum.

\textbf{Lecturer.} The fit reports the residual at the marks, whereas $\sigma$ and $E$ cover the whole field. The marks lie at
\begin{equation}
s_j=f\Bigl(\frac{j}{n-1}-\frac12\Bigr),\qquad j=0,\dots,n-1.
\end{equation}
They are symmetric about the centre, so their odd moments vanish, and the argument of Problem 2 goes through with averages over the marks. It gives $q=0$ and $p$ equal to $c$ times the mean of $s_j^2$. The integers from $0$ to $n-1$ have variance $(n^2-1)/12$, and multiplying this by $f^2/(n-1)^2$ gives that mean. Hence
\begin{equation}
\kappa_n=\frac{n+1}{12(n-1)}=\frac1{12}+\frac1{6(n-1)}. \label{eq:kn}
\end{equation}
The peak follows from \eqref{eq:peak} with $\kappa=\kappa_n$, and the rms over the field from \eqref{eq:ms}:
\begin{equation}
\sigma_n=\sigma_{\mathrm{LS}}\sqrt{1+\frac{5}{(n-1)^2}}. \label{eq:sn}
\end{equation}
Your two marks give $\kappa_2=1/4$. The rms is $\sqrt6\,\sigma_{\mathrm{LS}}$, and the peak, at the unmeasured centre, is $|c|f^2/4$. Three marks give $\kappa_3=1/6$ and a peak of $|c|f^2/6$, again at the centre.

\textbf{Student.} So each added mark improves the correction.

\textbf{Lecturer.} Each added mark lowers the rms, which tends to $\sigma_{\mathrm{LS}}$ as $n\to\infty$. The peak behaves differently, because $\kappa_5=1/8$: the least-squares line through five such marks is the minimax line of the whole field. Beyond five marks $\kappa_n$ falls below $1/8$, and the peak rises again towards $|c|f^2/6$.

\subsection*{Problem 7. A field length of 33 mm}

A model bonded wafer has an assumed coefficient $c=$ 0.02 nm/mm$^2$ along the long axis of a field of length $f=$ 33 mm, centred at $x_0=$ 66 mm. The assumed tolerance is $|r|\le T$ at every point, with $T=$ 3 nm. Find the settings and residuals, decide whether the tolerance can be met, and compare with a field of 26 mm on the same wafer.

\paragraph{Solution.}
\textbf{Lecturer.} The scale of the residual is $cf^2=$ 21.8 nm. The distortion at the field centre is $cx_0^2=$ 87.1 nm, and all the corrections we have found share the scaling $b=2cx_0=$ 2.64 nm/mm. Equations \eqref{eq:ab}, \eqref{eq:ms} and \eqref{eq:peak} give the following values for the model, with $\kappa$ for the marks taken from \eqref{eq:kn}.

\begin{center}
\begin{tabular}{lcccc}
\hline
Correction & $\kappa$ & $a$ (nm) & $\sigma$ (nm) & $E$ (nm)\\
\hline
Tangent & $0$ & 87.1 & 2.44 & 5.45\\
Least squares & $1/12$ & 88.9 & 1.62 & 3.63\\
Minimax, or five marks & $1/8$ & 89.8 & 1.86 & 2.72\\
Three marks & $1/6$ & 90.8 & 2.44 & 3.63\\
Two marks & $1/4$ & 92.6 & 3.98 & 5.45\\
\hline
\end{tabular}
\end{center}

\textbf{Student.} The least-squares rms is below the tolerance. Why should I not accept that correction?

\textbf{Lecturer.} The tolerance applies to every point, and the least-squares peak exceeds it. The centre passes, since $cf^2/12<T$, but by \eqref{eq:ls} the residual is larger than $T$ wherever
\begin{equation}
|s|>s_T=\sqrt{\frac{f^2}{12}+\frac{T}{c}}.
\end{equation}
Here $s_T=$ 15.5 mm, so a strip of 0.98 mm fails at each end, together 6.0\% of the field length. Raising the offset by $cf^2/24=$ 0.91 nm gives the minimax correction, and then the whole field passes.

\textbf{Student.} I could keep least squares and use the shorter field.

\textbf{Lecturer.} On the same wafer $c$ is unchanged, so shortening the field to 26 mm divides each residual by the squared ratio of the lengths, 1.61. The least-squares rms becomes 1.01 nm and its peak 2.25 nm, which passes. Setting the peaks \eqref{eq:lspeak} and \eqref{eq:mm} equal to $T$ gives the longest admissible fields,
\begin{equation}
f_{\mathrm{LS}}=\sqrt{\frac{6T}{|c|}},\qquad
f_{\mathrm{MM}}=\sqrt{\frac{8T}{|c|}},
\end{equation}
which are 30 mm and 34.6 mm. Beyond the second length, Problem 4 shows that no offset and scaling can meet the tolerance.

\textbf{Student.} Then the 33 mm field lies between the two limits, and the choice of criterion decides whether it passes.

\textbf{Lecturer.} Yes, for this model, with quadratic distortion along one axis, no noise and free offset and scaling. Least squares leaves the smallest rms, $|c|f^2/(6\sqrt5)=$ 1.62 nm, but fails with a peak of 3.63 nm. Minimax leaves the smallest peak, $|c|f^2/8=$ 2.72 nm, and meets the tolerance of 3 nm with an rms of 1.86 nm.